**Logarithmic purge of a uniform distribution of binding energies**

The program tests the retained coverage \(\Theta=(kT/D)[E_1(k_bt)-E_1(k_at)]\) and its logarithmic form \([E_b-kT(\ln\nu t+\gamma)]/D\), valid for \(1/k_a\ll t\ll1/k_b\). Here \(D=E_b-E_a\) is the width of the energy distribution, \(\nu\) the attempt rate, \(k_a\) and \(k_b\) the fastest and slowest desorption rates, \(E_1\) the exponential integral and \(\gamma\) Euler's constant. Direct quadrature over energy is asserted to agree with the exact formula, with the two-sided error bounds of the logarithmic law, and with the early, late and narrow-distribution limits. Coupled rate equations for 120 site energies are asserted to agree with the formulas for lingering gas, mean-field repulsion and fast exchange between sites. For energies from 0.5 to 1.3 eV at 353 K, the output shows coverages of 0.465, 0.377 and 0.290 after 1, 10 and 100 s, a loss of 0.088 per decade. A single energy of 0.90 eV would leave \(7\times10^{-7}\) after 10 s. A hundredfold larger attempt rate would lower the 10 s coverage to 0.202, and fast exchange between sites would lower it to 0.290.

## Numerical check

```python
"""
Purge of a precursor from a plane with a uniform spread of binding energies.

Result under test: if sites with energies uniform on [E_LOW, E_HIGH] are all
full at time 0 and empty at rate k(E) = NU exp(-E/kT), the retained fraction is
    (kT/D) [E1(k_slow t) - E1(k_fast t)],   D = E_HIGH - E_LOW,
and for 1/k_fast << t << 1/k_slow it falls as
    [E_HIGH - kT (ln(NU t) + gamma)] / D,
that is, linearly in ln t. E1 is the exponential integral, gamma is Euler's
constant. Energies are in eV, times in s, temperatures in K.
Lingering gas, repulsion and exchange between sites, all left out of this law,
are sized by integrating site equations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

KB = const.k / const.e
GAMMA = np.euler_gamma

# Rough round model parameters
TEMP = 353.0
NU = 1.0e13
E_LOW, E_HIGH = 0.5, 1.3
DOSE_TORR = 0.1
MASS_U = 72.0
SITE_NM2 = 0.3
CLEAR_TIME = 0.1
REPULSION = 0.05
TILT = 0.5
EXCHANGE = 1.0e4

kT = KB * TEMP
D = E_HIGH - E_LOW
n_width = D / kT
k_fast = NU * np.exp(-E_LOW / kT)
k_slow = NU * np.exp(-E_HIGH / kT)
k_mean = kT * (k_fast - k_slow) / D
nodes, weights = np.polynomial.legendre.leggauss(400)


def coverage(t, low=E_LOW, high=E_HIGH, temp=TEMP, nu=NU, tilt=0.0):
    """Retained fraction from the definition, by quadrature over energy."""
    energy = 0.5 * (low + high) + 0.5 * (high - low) * nodes
    rate = nu * np.exp(-energy / (KB * temp))
    density = 0.5 * (1.0 + tilt * nodes)
    return float(np.sum(weights * density * np.exp(-rate * t)))


def exact_formula(t):
    return (exp1(k_slow * t) - exp1(k_fast * t)) / n_width


def log_law(t):
    return (E_HIGH - kT * (np.log(NU * t) + GAMMA)) / D


# Exact formula against the definition, in all regimes
for t in [0.01 / k_fast, 1 / k_fast, 1.0, 10.0, 100.0, 1 / k_slow, 5 / k_slow]:
    assert abs(coverage(t) - exact_formula(t)) < 1e-10

# Two-sided error bounds of the logarithmic law
for t in [2 / k_fast, 10 / k_fast, 1.0, 10.0, 100.0, 0.03 / k_slow, 0.3 / k_slow]:
    error = coverage(t) - log_law(t)
    upper = k_slow * t / n_width
    lower = -np.exp(-k_fast * t) / (k_fast * t) / n_width
    assert lower - 1e-10 <= error <= upper + 1e-10

# Equal loss in successive decades, unlike an exponential
loss_1 = coverage(1.0) - coverage(10.0)
loss_2 = coverage(10.0) - coverage(100.0)
loss_formula = np.log(10.0) * kT / D
assert abs(loss_1 - loss_formula) < 1e-4
assert abs(loss_2 - loss_formula) < 1e-4

# Early linear loss, late relative loss rate close to k_slow, and narrow distribution
t_early = 1e-3 / k_fast
assert abs((1 - coverage(t_early)) / (k_mean * t_early) - 1) < 1e-3
t_late = 20 / k_slow
step = 1e-3 * t_late
late_rate = -np.log(coverage(t_late + step) / coverage(t_late - step)) / (2 * step)
assert k_slow < late_rate < k_slow + 1 / t_late
narrow = 0.1 * kT
mid = 0.5 * (E_LOW + E_HIGH)
k_narrow = NU * np.exp(-mid / kT) * np.sinh(0.05) / 0.05
for x in [1.0, 3.0]:
    value = coverage(x / k_narrow, mid - narrow / 2, mid + narrow / 2)
    assert abs(value / np.exp(-x) - 1) < 0.01

# Local slope for a tilted density of site energies, at 10 s
h = 0.01
slope_tilt = (coverage(10 * np.exp(-h), tilt=TILT)
              - coverage(10 * np.exp(h), tilt=TILT)) / (2 * h)
front_mean = kT * (np.log(NU * 10.0) + GAMMA)
density_front = (1 + TILT * (front_mean - mid) / (D / 2)) / D
assert abs(slope_tilt / (kT * density_front) - 1) < 1e-3

# Purge time for 10 % retention
target = 0.10
t_target = np.exp(brentq(lambda s: coverage(np.exp(s)) - target,
                         0.0, np.log(5 / k_slow)))
t_target_log = np.exp((E_HIGH - target * D) / kT - GAMMA) / NU
assert abs(t_target_log / t_target - 1) < 0.06

# Site equations with the neglected processes switched on one at a time
M = 120
site_energy = E_LOW + D * (np.arange(M) + 0.5) / M
site_rate = NU * np.exp(-site_energy / kT)
times = np.array([10.0, 100.0])


def site_model(start, exchange=0.0, repulsion=0.0, flux=0.0):
    """Mean occupation at the chosen times, from coupled rate equations."""
    u = repulsion / kT

    def arrival(t):
        return flux * np.exp(-t / CLEAR_TIME)

    def rhs(t, f):
        theta = f.mean()
        released = (site_rate * f).mean()
        loss = site_rate * f * (np.exp(u * theta) + exchange * (1 - theta))
        return (exchange * released + arrival(t)) * (1 - f) - loss

    def jacobian(t, f):
        theta = f.mean()
        released = (site_rate * f).mean()
        boost = np.exp(u * theta)
        diagonal = (-site_rate * (boost + exchange * (1 - theta))
                    - exchange * released - arrival(t))
        column = site_rate * f * (exchange - u * boost) / M
        matrix = np.outer(column, np.ones(M))
        matrix += exchange * np.outer(1 - f, site_rate) / M
        return matrix + np.diag(diagonal)

    answer = solve_ivp(rhs, (0.0, times[-1]), start, method="BDF",
                       t_eval=times, jac=jacobian, rtol=1e-7, atol=1e-13)
    assert answer.success
    return answer.y.mean(axis=0)


full = np.ones(M)
ideal = np.array([coverage(t) for t in times])
assert np.max(np.abs(site_model(full) - ideal)) < 1e-4

# Gas that clears exponentially after the dose; every impact on an empty site sticks
pressure = DOSE_TORR * const.torr
impacts = (pressure * SITE_NM2 * 1e-18
           / np.sqrt(2 * np.pi * MASS_U * const.atomic_mass * const.k * TEMP))
dosed = impacts / (impacts + site_rate)
delay = CLEAR_TIME * (np.log(impacts * CLEAR_TIME) + GAMMA)
theta_gas = site_model(dosed, flux=impacts)
delayed = np.array([coverage(t - delay) for t in times])
assert np.max(np.abs(theta_gas - delayed)) < 5e-4
assert theta_gas[0] - ideal[0] > 2e-3

# Mean-field repulsion
theta_rep = site_model(full, repulsion=REPULSION)
wide = D + REPULSION
rep_formula = (E_HIGH - kT * (np.log(NU * times) + GAMMA + np.log(wide / D))) / wide
assert np.max(np.abs(theta_rep - rep_formula)) < 1e-3


# Fast exchange between sites: time needed to reach a given coverage
def mixed_time(theta):
    def integrand(y):
        return np.expm1(n_width * y) / (y * -np.expm1(-n_width * (1 - y)))
    return quad(integrand, 0.0, 1 - theta, epsrel=1e-9, limit=200)[0] / k_fast


theta_mix = np.array([brentq(lambda c: np.log(mixed_time(c) / t), 0.02, 0.9)
                      for t in times])
theta_mix_sites = site_model(full, exchange=EXCHANGE)
assert np.max(np.abs(theta_mix_sites - theta_mix)) < 3e-3

k_single = NU * np.exp(-mid / kT)

print(f"temperature = {TEMP:.0f} K")
print(f"attempt rate = {NU:.1e} 1/s")
print(f"lowest binding energy = {E_LOW:.2f} eV")
print(f"highest binding energy = {E_HIGH:.2f} eV")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"width over kT = {n_width:.2f}")
print(f"fastest rate = {k_fast:.3e} 1/s")
print(f"slowest rate = {k_slow:.3e} 1/s")
print(f"window opens near = {1 / k_fast:.2e} s")
print(f"window closes near = {1 / k_slow:.2e} s")
print(f"single-energy comparison at = {mid:.2f} eV")
print(f"single-energy lifetime = {1 / k_single:.3f} s")
for t in [1.0, 10.0, 100.0]:
    print(f"t = {t:.0f} s: front energy = {kT * np.log(NU * t):.4f} eV")
    print(f"  retained, quadrature = {coverage(t):.5f}")
    print(f"  retained, log law = {log_law(t):.5f}")
    print(f"  retained, single energy = {np.exp(-k_single * t):.2e}")
print(f"loss 1 to 10 s = {loss_1:.5f}")
print(f"loss 10 to 100 s = {loss_2:.5f}")
print(f"loss per decade, formula = {loss_formula:.5f}")
print(f"time to {target:.2f} retained, quadrature = {t_target:.3e} s")
print(f"time to {target:.2f} retained, log law = {t_target_log:.3e} s")
print("Neglected effects (retained at 10 s, 100 s):")
print(f"ideal model = {ideal[0]:.4f}, {ideal[1]:.4f}")
print(f"dose pressure = {DOSE_TORR:.2f} Torr")
print(f"molecular mass = {MASS_U:.0f} u, site area = {SITE_NM2:.2f} nm2")
print(f"impacts per site in dose = {impacts:.3e} 1/s")
print(f"filled at end of dose = {dosed.mean():.4f}")
print(f"gas clearing time = {CLEAR_TIME:.2f} s")
print(f"clock delay by gas = {delay:.3f} s")
print(f"with gas clearing = {theta_gas[0]:.4f}, {theta_gas[1]:.4f}")
print(f"repulsion at full coverage = {REPULSION:.2f} eV")
print(f"with repulsion = {theta_rep[0]:.4f}, {theta_rep[1]:.4f}")
print(f"fast-exchange limit = {theta_mix[0]:.4f}, {theta_mix[1]:.4f}")
print(f"exchange/desorption ratio in site run = {EXCHANGE:.0e}")
print(f"site run = {theta_mix_sites[0]:.4f}, {theta_mix_sites[1]:.4f}")
hot = [coverage(t, temp=TEMP + 10) for t in times]
print(f"10 K hotter = {hot[0]:.4f}, {hot[1]:.4f}")
quick = [coverage(t, nu=100 * NU) for t in times]
print(f"attempt rate x 100 = {quick[0]:.4f}, {quick[1]:.4f}")
print(f"density tilt, centre to edge = {TILT:.2f}")
print(f"tilted local slope at 10 s, per decade = {slope_tilt * np.log(10):.5f}")
print("PASS")
```

Printed output:

```
temperature = 353 K
attempt rate = 1.0e+13 1/s
lowest binding energy = 0.50 eV
highest binding energy = 1.30 eV
thermal energy kT = 0.03042 eV
width over kT = 26.30
fastest rate = 7.269e+05 1/s
slowest rate = 2.754e-06 1/s
window opens near = 1.38e-06 s
window closes near = 3.63e+05 s
single-energy comparison at = 0.90 eV
single-energy lifetime = 0.707 s
t = 1 s: front energy = 0.9106 eV
  retained, quadrature = 0.46486
  retained, log law = 0.46486
  retained, single energy = 2.43e-01
t = 10 s: front energy = 0.9806 eV
  retained, quadrature = 0.37730
  retained, log law = 0.37730
  retained, single energy = 7.17e-07
t = 100 s: front energy = 1.0506 eV
  retained, quadrature = 0.28976
  retained, log law = 0.28975
  retained, single energy = 3.58e-62
loss 1 to 10 s = 0.08755
loss 10 to 100 s = 0.08754
loss per decade, formula = 0.08755
time to 0.10 retained, quadrature = 1.532e+04 s
time to 0.10 retained, log law = 1.470e+04 s
Neglected effects (retained at 10 s, 100 s):
ideal model = 0.3773, 0.2898
dose pressure = 0.10 Torr
molecular mass = 72 u, site area = 0.30 nm2
impacts per site in dose = 6.610e+04 1/s
filled at end of dose = 0.9055
gas clearing time = 0.10 s
clock delay by gas = 0.937 s
with gas clearing = 0.3811, 0.2901
repulsion at full coverage = 0.05 eV
with repulsion = 0.3529, 0.2706
fast-exchange limit = 0.2902, 0.1978
exchange/desorption ratio in site run = 1e+04
site run = 0.2903, 0.1979
10 K hotter = 0.3420, 0.2520
attempt rate x 100 = 0.2023, 0.1157
density tilt, centre to edge = 0.50
tilted local slope at 10 s, per decade = 0.09829
PASS
```
